# Reading the wavelength of isotropic mounds from their height correlation: a numerical check

```python
# Result under test: an isotropic mound pattern with one wavenumber q0 has the
# height correlation C(r) = w^2 J0(q0 r); its first positive side maximum lies
# at r = j12/q0 = 1.117 wavelengths (j12: second positive zero of J1).
# Symbols: w rms height, x = q0 r, k = q/q_star, nu and K coefficients of
# h_t = -nu lap h - K lap^2 h, T = (largest growth rate) * time,
# s relative ring width, a fourfold weight of the ring, m0 slope scale of the
# uphill current nu*grad h/(1+|grad h|^2/m0^2), which is largest at
# |grad h| = m0 and falls towards zero on steeper slopes.
import math
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv, jvp, jn_zeros

TWO_PI = 2 * np.pi


# ---------- zeros of J1 from its alternating power series ----------
def j1_term(x, n):
    return (-1)**n * (x / 2)**(2*n + 1) / (math.factorial(n) * math.factorial(n + 1))


def j1_series(x, terms=20):
    return math.fsum(j1_term(x, n) for n in range(terms))


bracket_points = (3.831, 3.832, 7.0153, 7.0159)
bracket_values = [j1_series(x) for x in bracket_points]
assert bracket_values[0] > 0 > bracket_values[1]
assert bracket_values[2] < 0 < bracket_values[3]
x_min = brentq(j1_series, 3.831, 3.832, xtol=1e-13)
x_peak = brentq(j1_series, 7.0153, 7.0159, xtol=1e-13)
zeros = jn_zeros(1, 10)
assert abs(x_min - zeros[0]) < 1e-9 and abs(x_peak - zeros[1]) < 1e-9
assert np.all(np.diff(np.concatenate(([0.0], zeros))) > np.pi)
ratio = x_peak / TWO_PI
assert round(ratio, 3) == 1.117
peak_height = jv(0, x_peak)

# ---------- correlation from its definition, for a square pattern ----------
# h = cos(x) + cos(y), mean square 1; products averaged over one full cell.
radii = np.arange(0.05, 1.5, 0.002)
directions = TWO_PI * np.arange(64) / 64
lag_x = TWO_PI * radii[:, None] * np.cos(directions)
lag_y = TWO_PI * radii[:, None] * np.sin(directions)
cell = TWO_PI * np.arange(12) / 12
square_corr = np.zeros_like(lag_x)
for px in cell:
    for py in cell:
        square_corr += (np.cos(px) + np.cos(py)) * (np.cos(px + lag_x) + np.cos(py + lag_y))
square_corr /= len(cell)**2
mean_corr = square_corr.mean(axis=1)
assert np.max(np.abs(mean_corr - jv(0, TWO_PI * radii))) < 1e-10


def first_side_maximum(curve):
    inside = (curve[1:-1] > curve[:-2]) & (curve[1:-1] > curve[2:]) & (curve[1:-1] > 0)
    return radii[1:-1][inside][0]


averaged_peak = first_side_maximum(mean_corr)
axis_peak = first_side_maximum(square_corr[:, 0])
assert abs(averaged_peak - ratio) < 0.0021     # radius grid step is 0.002
assert abs(axis_peak - 1.0) < 0.0021
slope_at_wavelength = -TWO_PI * jv(1, TWO_PI)  # d(C/w^2)/d(r/wavelength)
fd_slope = np.interp(1.0, radii, np.gradient(mean_corr, radii))
assert fd_slope > 0 and abs(fd_slope - slope_at_wavelength) < 1e-3

# ---------- rings of finite width ----------
k = np.arange(1, 12001) * 1e-3


def ring_peak(weight):
    """Position x and height of the side maximum for a radial weight."""
    p = weight / weight.sum()
    x = brentq(lambda y: np.sum(p * k * jv(1, k * y)), 6.0, 8.0, xtol=1e-12)
    return x, np.sum(p * jv(0, k * x))


def gaussian_ring(width):
    return np.exp(-(k - 1)**2 / (2 * width**2))


for width, tolerance in ((0.02, 0.03), (0.05, 0.06)):
    shift = ring_peak(gaussian_ring(width))[0] / x_peak - 1
    assert abs(shift / (-width**2 / 2) - 1) < tolerance   # next order in width

# ---------- ring made by the linear instability ----------
nu, K, time, w, m0 = 0.50, 23.0, 2300.0, 0.30, 0.10       # nm, s
q_star = math.sqrt(nu / (2 * K))
rate_star = nu**2 / (4 * K)
best = minimize_scalar(lambda q: -(nu*q**2 - K*q**4), bounds=(0.01, 0.2),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x / q_star - 1) < 1e-5 and abs(-best.fun / rate_star - 1) < 1e-8
wavelength = TWO_PI / q_star
T = rate_star * time


def villain_ring(total_growth):
    q = k * q_star
    t = total_growth / rate_star
    return k * np.exp(2 * t * (nu*q**2 - K*q**4 - rate_star))


def relative_width(weight):
    p = weight / weight.sum()
    mean = np.sum(p * k)
    return math.sqrt(np.sum(p * (k - mean)**2)) / mean


assert abs(relative_width(villain_ring(100.0)) * 4 * math.sqrt(100.0) - 1) < 0.01
s_formula = 1 / (4 * math.sqrt(T))
s_ring = relative_width(villain_ring(T))
assert abs(s_ring / s_formula - 1) < 0.05
# No shift of first order in 1/T: doubling T must quarter the shift, not halve it.
shift_50 = ring_peak(villain_ring(50.0))[0] - x_peak
shift_100 = ring_peak(villain_ring(100.0))[0] - x_peak
assert abs(shift_50 / shift_100 - 4) < 0.5
p100 = villain_ring(100.0)
p100 = p100 / p100.sum()
variance_100 = 1 / 400.0
expansion = peak_height + variance_100 / 8 * x_peak**2 * jv(2, x_peak)
assert abs(np.sum(p100 * jv(0, k * x_peak)) - expansion) < 5e-5
x_villain, height_villain = ring_peak(villain_ring(T))
x_gauss, height_gauss = ring_peak(gaussian_ring(s_formula))
# Deposition noise acting throughout growth, in place of initial roughness.
g = 2 * k**2 - k**4
x_noise, height_noise = ring_peak(k * np.expm1(2 * T * g) / g)
assert abs(x_noise / TWO_PI - ratio) < 0.02

# ---------- fourfold anisotropy ----------
theta = TWO_PI * np.arange(256) / 256


def fourfold_corr(x, a, phi):
    return np.mean((1 + a*np.cos(4*theta)) * np.cos(x * np.cos(theta - phi)))


def fourfold_peak(a, phi):
    def slope(x):
        c = np.cos(theta - phi)
        return np.mean((1 + a*np.cos(4*theta)) * c * np.sin(x * c))
    return brentq(slope, 6.0, 8.0)


for x, phi in ((3.0, 0.2), (7.0, 0.0), (9.0, 0.7)):
    assert abs(fourfold_corr(x, 0.2, phi) - jv(0, x) - 0.2*jv(4, x)*np.cos(4*phi)) < 1e-12
assert abs(np.mean([fourfold_corr(7.0, 0.2, f) for f in theta]) - jv(0, 7.0)) < 1e-12
linear_coefficient = jvp(4, x_peak) / peak_height
assert abs((fourfold_peak(0.02, 0) - x_peak) / (0.02 * linear_coefficient) - 1) < 0.06
a = 0.20
aniso_axis = fourfold_peak(a, 0.0) / TWO_PI
aniso_diagonal = fourfold_peak(a, np.pi / 4) / TWO_PI

# ---------- simulated surfaces in a periodic box ----------
box_waves, pixels = 12, 120
mode = np.fft.fftfreq(pixels) * pixels
qx = (mode * q_star / box_waves)[:, None]
qy = (mode * q_star / box_waves)[None, :]
q2 = qx**2 + qy**2
growth = nu * q2 - K * q2**2
lag = mode * box_waves / pixels
lag_r = np.hypot(lag[:, None], lag[None, :])
window = (lag_r > 0.85) & (lag_r < 1.40)
fit_matrix = np.linalg.pinv(np.vander(lag_r[window] - 1.125, 7))
fine_r = np.arange(0.90, 1.35, 0.0005)


def surface_peak(h_hat):
    """Side maximum, in wavelengths, of a polynomial in r fitted to the correlation
    at grid lags of all directions (an approximate direction average)."""
    corr = np.fft.ifft2(np.abs(h_hat)**2).real
    curve = np.polyval(fit_matrix @ corr[window], fine_r - 1.125)
    return fine_r[np.argmax(curve)]


def rms(h_hat):
    return float(np.std(np.fft.ifft2(h_hat).real))


def initial_surface(rng):
    """White roughness scaled so that linear growth ends at rms height w."""
    h_hat = np.fft.fft2(rng.standard_normal((pixels, pixels)))
    h_hat[0, 0] = 0
    return h_hat * w / rms(h_hat * np.exp(growth * time))


rng = np.random.default_rng(7)
starts = [initial_surface(rng) for _ in range(60)]
linear_peaks = np.array([surface_peak(h * np.exp(growth * time)) for h in starts])
scatter = linear_peaks.std(ddof=1)
standard_error = scatter / math.sqrt(len(starts))
# 0.003 allows for the polynomial fit and the bias of a noisy maximum.
assert abs(linear_peaks.mean() - x_villain / TWO_PI) < 4 * standard_error + 0.003


def nonlinear_growth(h_hat, steps=400):
    dt = time / steps
    safe = np.where(growth == 0, 1e-30, growth)
    propagate, source = np.exp(growth * dt), np.expm1(safe * dt) / safe
    for _ in range(steps):
        mx = np.fft.ifft2(1j * qx * h_hat).real
        my = np.fft.ifft2(1j * qy * h_hat).real
        m2 = (mx**2 + my**2) / m0**2
        loss = nu * m2 / (1 + m2)
        extra = 1j*qx*np.fft.fft2(loss*mx) + 1j*qy*np.fft.fft2(loss*my)
        h_hat = propagate * h_hat + source * extra
    return h_hat


runs = 6
finals = [nonlinear_growth(h) for h in starts[:runs]]
nonlinear_peak = np.mean([surface_peak(h) for h in finals])
nonlinear_rms = np.mean([rms(h) for h in finals])
same_linear_peak = linear_peaks[:runs].mean()
assert nonlinear_rms < w
assert abs(nonlinear_peak - same_linear_peak) < 0.05
rms_slope = q_star * w

# ---------- output ----------
for x, value in zip(bracket_points, bracket_values):
    print(f"J1({x}) from 20 series terms = {value:.3e}")
print(f"first omitted series term at x = 7.0159: {j1_term(7.0159, 20):.1e}")
print(f"first minimum: x = {x_min:.4f}, r/wavelength = {x_min/TWO_PI:.4f}")
print(f"C/w^2 at first minimum = {jv(0, x_min):.4f}")
print(f"side maximum: x = {x_peak:.4f}, r/wavelength = {ratio:.4f}")
print(f"C/w^2 at side maximum = {peak_height:.4f}")
print(f"C/w^2 at one wavelength = {jv(0, TWO_PI):.4f}")
print(f"J1(2 pi) = {jv(1, TWO_PI):.4f}")
print(f"slope d(C/w^2)/d(r/wavelength) at one wavelength = {slope_at_wavelength:.3f}")
print(f"crest of cos(x - pi/4), r/wavelength = {9/8:.4f}")
print(f"square pattern, axis cut: peak r/wavelength = {axis_peak:.3f}")
print(f"square pattern, all directions: peak r/wavelength = {averaged_peak:.3f}")
print(f"nu = {nu:.2f} nm^2/s, K = {K:.1f} nm^4/s, time = {time:.0f} s")
print(f"rms height w = {w:.2f} nm, slope scale m0 = {m0:.2f}")
print(f"q_star = {q_star:.4f} 1/nm, wavelength = {wavelength:.2f} nm")
print(f"largest growth rate = {rate_star:.3e} 1/s, T = {T:.3f}")
print(f"ideal side maximum = {ratio*wavelength:.2f} nm")
print(f"C at side maximum = {w**2*peak_height:.4f} nm^2")
print(f"wavelength error if peak is read as wavelength = {100*(ratio-1):+.1f} %")
print(f"mound density error from that reading = {100*(ratio**-2-1):+.1f} %")
print(f"ring width s: formula {s_formula:.4f}, from spectrum {s_ring:.4f}")
print(f"instability ring: peak r/wavelength = {x_villain/TWO_PI:.4f}")
print(f"instability ring: peak position = {x_villain/q_star:.2f} nm")
print(f"instability ring: C/w^2 at peak = {height_villain:.4f}")
print(f"shift in x at T = 50: {shift_50:.2e}, at T = 100: {shift_100:.2e}")
print(f"Gaussian ring, s = {s_formula:.2f}: peak r/wavelength = {x_gauss/TWO_PI:.4f}")
print(f"Gaussian ring: C/w^2 at peak = {height_gauss:.4f}")
print(f"deposition noise: peak r/wavelength = {x_noise/TWO_PI:.4f}")
print(f"deposition noise: C/w^2 at peak = {height_noise:.4f}")
print(f"fourfold shift coefficient dx/da = {linear_coefficient:.3f}")
print(f"fourfold a = {a:.2f}: peak on axis {aniso_axis:.4f} wavelengths")
print(f"fourfold a = {a:.2f}: peak on diagonal {aniso_diagonal:.4f} wavelengths")
print(f"simulated box side = {box_waves*wavelength:.0f} nm, surfaces = {len(starts)}")
print(f"linear surfaces: mean peak = {linear_peaks.mean():.4f} wavelengths")
print(f"scatter of one surface = {scatter:.4f} wavelengths")
print(f"standard error of mean = {standard_error:.4f} wavelengths")
print(f"rms slope = {rms_slope:.4f}, (rms slope/m0)^2 = {(rms_slope/m0)**2:.3f}")
print(f"initial rms height per pixel = {np.mean([rms(h) for h in starts]):.4f} nm")
print(f"pixel side = {box_waves*wavelength/pixels:.2f} nm")
print(f"{runs} surfaces, linear: mean peak = {same_linear_peak:.4f} wavelengths")
print(f"{runs} surfaces, nonlinear: mean peak = {nonlinear_peak:.4f} wavelengths")
print(f"{runs} surfaces, nonlinear: rms height = {nonlinear_rms:.4f} nm")
print("all assertions hold")
```

Printed output:

```
J1(3.831) from 20 series terms = 2.844e-04
J1(3.832) from 20 series terms = -1.184e-04
J1(7.0153) from 20 series terms = -8.604e-05
J1(7.0159) from 20 series terms = 9.403e-05
first omitted series term at x = 7.0159: 1.8e-16
first minimum: x = 3.8317, r/wavelength = 0.6098
C/w^2 at first minimum = -0.4028
side maximum: x = 7.0156, r/wavelength = 1.1166
C/w^2 at side maximum = 0.3001
C/w^2 at one wavelength = 0.2203
J1(2 pi) = -0.2124
slope d(C/w^2)/d(r/wavelength) at one wavelength = 1.334
crest of cos(x - pi/4), r/wavelength = 1.1250
square pattern, axis cut: peak r/wavelength = 1.000
square pattern, all directions: peak r/wavelength = 1.116
nu = 0.50 nm^2/s, K = 23.0 nm^4/s, time = 2300 s
rms height w = 0.30 nm, slope scale m0 = 0.10
q_star = 0.1043 1/nm, wavelength = 60.27 nm
largest growth rate = 2.717e-03 1/s, T = 6.250
ideal side maximum = 67.29 nm
C at side maximum = 0.0270 nm^2
wavelength error if peak is read as wavelength = +11.7 %
mound density error from that reading = -19.8 %
ring width s: formula 0.1000, from spectrum 0.1025
instability ring: peak r/wavelength = 1.1137
instability ring: peak position = 67.12 nm
instability ring: C/w^2 at peak = 0.2318
shift in x at T = 50: -2.72e-04, at T = 100: -6.78e-05
Gaussian ring, s = 0.10: peak r/wavelength = 1.1110
Gaussian ring: C/w^2 at peak = 0.2343
deposition noise: peak r/wavelength = 1.1130
deposition noise: C/w^2 at peak = 0.2256
fourfold shift coefficient dx/da = -0.862
fourfold a = 0.20: peak on axis 1.0907 wavelengths
fourfold a = 0.20: peak on diagonal 1.1455 wavelengths
simulated box side = 723 nm, surfaces = 60
linear surfaces: mean peak = 1.1144 wavelengths
scatter of one surface = 0.0089 wavelengths
standard error of mean = 0.0012 wavelengths
rms slope = 0.0313, (rms slope/m0)^2 = 0.098
initial rms height per pixel = 0.0047 nm
pixel side = 6.03 nm
6 surfaces, linear: mean peak = 1.1153 wavelengths
6 surfaces, nonlinear: mean peak = 1.1222 wavelengths
6 surfaces, nonlinear: rms height = 0.2593 nm
all assertions hold
```
